# Sine-phase current injection by interfering one- and two-photon absorption: a numerical check

```python
# RESULT UNDER TEST (Hartree units, electron charge -1):
#   E(t) = E1 exp(-i w t) + E2 exp(-2 i w t) + c.c.,  Delta = 2 phase(E1) - phase(E2)
#   dJ/dt = -(2 pi/w^3) |E1|^2 |E2| * sum over k and band pairs of
#           (v_cc - v_vv) [Re T sin(Delta) + Im T cos(Delta)] delta(e_c - e_v - 2w)
#   T = v_vc S_cv,  S_cv = sum_n v_cn v_nv/(e_v + w - e_n) + (1/2) H''_cv
#   v = H'(k), the velocity matrix. Time reversal removes the cosine current.
# The rule is compared with direct integration of the Schroedinger equation for
# H(k + A(t)), E = -dA/dt, and is then evaluated for a GaAs-like k.p Hamiltonian.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq
from scipy.special import loggamma

QMAX = 0.36      # half width of the k window in the 1D models, 1/bohr
TAU = 150.0      # pulse envelope exp(-t^2 / (2 TAU^2)), atomic time units
FIELD1, FIELD2 = 1.0e-4, 2.0e-5   # |E1|, |E2| in the 1D simulations


def second_order(eps, vel, curv, omega, c, v):
    """Two-photon amplitude S_cv, divided by the squared vector potential."""
    return np.sum(vel[c, :] * vel[:, v] / (eps[v] + omega - eps)) + 0.5 * curv[c, v]


def poly(coeffs, q, order=0):
    """H(q) = sum_m coeffs[m] q^m, or its first or second derivative."""
    total = np.zeros_like(coeffs[0])
    for m in range(order, len(coeffs)):
        factor = 1.0
        for j in range(order):
            factor *= m - j
        total = total + factor * coeffs[m] * q ** (m - order)
    return total


def rule_1d(coeffs, omega):
    """[sin, cos] coefficients of current and number rates from the rule."""
    def detuning(q):
        e = np.linalg.eigvalsh(poly(coeffs, q))
        return e[1] - e[0] - 2 * omega
    grid = np.linspace(-QMAX, QMAX, 101)
    vals = [detuning(q) for q in grid]
    current, number = np.zeros(2), np.zeros(2)
    for i in range(100):
        if vals[i] * vals[i + 1] < 0:
            q = brentq(detuning, grid[i], grid[i + 1], xtol=1e-13)
            eps, u = np.linalg.eigh(poly(coeffs, q))
            vel = u.conj().T @ poly(coeffs, q, 1) @ u
            curv = u.conj().T @ poly(coeffs, q, 2) @ u
            t = vel[0, 1] * second_order(eps, vel, curv, omega, 1, 0)
            slope = (vel[1, 1] - vel[0, 0]).real
            part = np.array([t.real, t.imag]) / (omega ** 3 * abs(slope))
            number += part
            current -= slope * part
    return current, number


def simulate(coeffs, omega):
    """Integrate the Schroedinger equation for six phase settings."""
    nk = 241
    k = np.linspace(-QMAX, QMAX, nk)
    eps, u = np.linalg.eigh(np.array([poly(coeffs, q) for q in k]))
    vdiag = np.array([np.diag(u[i].conj().T @ poly(coeffs, k[i], 1) @ u[i]).real
                      for i in range(nk)])
    delta = np.radians([0, 180, 90, 270, 37, 217])
    phase1 = np.array([0.4, 0.4, 1.3, 1.3, 2.2, 2.2])
    phase2 = 2 * phase1 - delta
    psi = np.tile(u[:, :, 0].T, (1, 6)).astype(complex)

    def vector_potential(t):
        return -2 * np.exp(-t * t / (2 * TAU ** 2)) * (
            FIELD1 / omega * np.sin(omega * t - phase1)
            + FIELD2 / (2 * omega) * np.sin(2 * omega * t - phase2))

    def derivative(state, a):
        q = (k[None, :] + a[:, None]).ravel()
        out = coeffs[-1] @ state
        for matrix in reversed(coeffs[:-1]):
            out = matrix @ state + q * out
        return -1j * out

    steps = int(round(10 * TAU / 0.4))
    dt = 10 * TAU / steps
    for s in range(steps):
        t = -5 * TAU + s * dt
        a0, am, a1 = (vector_potential(x) for x in (t, t + dt / 2, t + dt))
        d1 = derivative(psi, a0)
        d2 = derivative(psi + 0.5 * dt * d1, am)
        d3 = derivative(psi + 0.5 * dt * d2, am)
        d4 = derivative(psi + dt * d3, a1)
        psi = psi + dt / 6 * (d1 + 2 * d2 + 2 * d3 + d4)
    amp = np.einsum('kin,ick->nck', u.conj(), psi.reshape(-1, 6, nk))
    change = np.abs(amp) ** 2
    number = change[1:].sum(axis=(0, 2))
    change[0] -= 1.0
    current = -np.einsum('kn,nck->c', vdiag, change)
    measure = (k[1] - k[0]) / (2 * np.pi)
    strength = FIELD1 ** 2 * FIELD2 * TAU * np.sqrt(2 * np.pi / 3)
    current, number = current * measure, number * measure
    half = lambda x: (x[0::2] - x[1::2]) / (2 * strength)   # cos, sin, 37 deg
    single_colour = (current[2] + current[3]) / (number[2] + number[3])
    return half(current), half(number), single_colour


# --- three 1D models; k of the crystal is measured from the zone boundary
b = 2 * np.pi / 8.0
g = (np.arange(6) - 2.5) * b
crystal0 = np.diag(g ** 2 / 2).astype(complex)
for i in range(6):
    for j in range(6):
        crystal0[i, j] += {1: 0.08, -1: 0.08, 2: 0.08j, -2: -0.08j}.get(i - j, 0)
sx = np.array([[0, 1], [1, 0]], complex)
sy = np.array([[0, -1j], [1j, 0]])
sz = np.diag([1.0, -1.0]).astype(complex)
zero = np.zeros((2, 2), complex)
models = {
    'crystal': [crystal0, np.diag(g).astype(complex)],   # common k^2/2 is a phase
    'polar': [0.08 * sz, 0.4 * sx, 0.3 * sy],
    'magnetic': [0.08 * sz, 0.4 * sx, zero, 1.0 * sy]}
print('1D models: rate coefficients per |E1|^2|E2|, atomic units')
for name, coeffs in models.items():
    e0 = np.linalg.eigvalsh(coeffs[0])
    omega = 0.68 * (e0[1] - e0[0])
    cur, num = rule_1d(coeffs, omega)
    cur_t, num_t, single = simulate(coeffs, omega)
    size = np.hypot(*cur)
    print(f'{name}: gap {e0[1]-e0[0]:.4f}, omega {omega:.4f} hartree')
    print(f'  current sin: simulated {cur_t[1]:.2f}, rule {cur[0]:.2f}')
    print(f'  current cos: simulated {cur_t[0]:.2f}, rule {cur[1]:.2f}')
    print(f'  number cos: simulated {num_t[0]:.2f}, rule {num[1]:.2f}')
    # 2 to 3 percent: finite pulse bandwidth and finite field strength
    assert abs(cur_t[1] - cur[0]) < 0.02 * size
    assert abs(cur_t[0] - cur[1]) < 0.02 * size
    a37 = np.radians(37)
    assert abs(cur_t[2] - cur[0] * np.sin(a37) - cur[1] * np.cos(a37)) < 0.02 * size
    if name == 'magnetic':
        assert abs(cur_t[0]) > 0.05 * size
    else:
        assert abs(cur_t[0]) < 0.01 * size
        assert abs(single) < 1e-3
    if name == 'polar':
        assert abs(num_t[0] - num[1]) < 0.03 * abs(num[1])
        assert abs(num_t[1]) < 0.01 * abs(num_t[0])

# --- GaAs-like example: eight-band isotropic k.p Hamiltonian
HA = sc.value('Hartree energy in eV')
A0 = sc.value('atomic unit of length')
T0 = sc.value('atomic unit of time')
F0 = sc.value('atomic unit of electric field')
V0 = sc.value('atomic unit of velocity')
GAP, SPLIT, M_C, M_HH = 1.42, 0.34, 0.067, 0.5
WAVE = 1550.0
photon = sc.h * sc.c / (WAVE * 1e-9) / sc.e
w = photon / HA
e_p = (1 / M_C - 1) * 3 / (2 / GAP + 1 / (GAP + SPLIT))   # eV


def kane(m_hh):
    """Constant, linear and quadratic parts of H; orbitals s,x,y,z times spin."""
    one = np.eye(2)
    p_block = np.diag([0.0, 1, 1, 1])
    h0 = np.kron(np.diag([GAP, 0, 0, 0]), one) - SPLIT / 3 * np.kron(p_block, one)
    h0 = h0.astype(complex)
    linear = []
    for i, sigma in enumerate((sx, sy, sz)):
        ang = np.zeros((4, 4), complex)
        j, l = (i + 1) % 3, (i + 2) % 3
        ang[j + 1, l + 1], ang[l + 1, j + 1] = -1j, 1j
        h0 += SPLIT / 3 * np.kron(ang, sigma)
        mom = np.zeros((4, 4), complex)
        mom[0, i + 1] = 1j * np.sqrt(e_p / HA / 2)
        mom[i + 1, 0] = -mom[0, i + 1]
        linear.append(np.kron(mom, one))
    quad = np.kron(np.diag([1.0] + [-1 / m_hh] * 3), one).astype(complex)
    return h0 / HA, np.array(linear), quad


def bulk_rates(m_hh, directions):
    """Field-free coefficients of one-, two-photon and current injection."""
    h0, lin, quad = kane(m_hh)
    ham = lambda kv: h0 + np.einsum('i,ijk->jk', kv, lin) + 0.5 * (kv @ kv) * quad
    zhat = np.array([0.0, 0.0, 1.0])
    one = two = 0.0
    inter = 0j
    radii = []
    for pair in ((4, 5), (2, 3)):          # heavy holes, light holes
        def detuning(kk):
            e = np.linalg.eigvalsh(ham(kk * zhat))
            return e[6] - e[pair[0]] - 2 * w
        kr = brentq(detuning, 1e-4, 0.06, xtol=1e-14)
        radii.append(kr)
        for weight, khat, pol in directions:
            eps, u = np.linalg.eigh(ham(kr * khat))
            rotate = lambda m: u.conj().T @ m @ u
            v_k = rotate(np.einsum('i,ijk->jk', khat, lin) + kr * quad)
            vel = rotate(np.einsum('i,ijk->jk', pol, lin) + kr * (pol @ khat) * quad)
            curv = rotate(quad)
            slope = (v_k[6, 6] - v_k[pair[0], pair[0]]).real
            dens = weight * kr ** 2 / (abs(slope) * (2 * np.pi) ** 3)
            for c in (6, 7):
                for v in pair:
                    s = second_order(eps, vel, curv, w, c, v)
                    dv = (vel[c, c] - vel[v, v]).real
                    one += dens * 2 * np.pi / (4 * w ** 2) * abs(vel[c, v]) ** 2
                    two += dens * 2 * np.pi / w ** 4 * abs(s) ** 2
                    inter -= dens * 2 * np.pi / w ** 3 * dv * vel[v, c] * s
    return one, two, inter, radii


x, wx = np.polynomial.legendre.leggauss(12)
turn_pol = [(2 * np.pi * q, np.array([0, 0, 1.0]), np.array([np.sqrt(1 - c * c), 0, c]))
            for c, q in zip(x, wx)]
fixed = np.array([1.0, 2.0, 3.0]) / np.sqrt(14)
turn_k = [(2 * np.pi * q / 16, np.array([np.sqrt(1 - c * c) * np.cos(f),
                                         np.sqrt(1 - c * c) * np.sin(f), c]), fixed)
          for c, q in zip(x, wx) for f in 2 * np.pi * (np.arange(16) + 0.3) / 16]
one, two, inter, radii = bulk_rates(M_HH, turn_pol)
check = bulk_rates(M_HH, turn_k)
assert np.allclose([one, two, inter.real], [check[0], check[1], check[2].real], rtol=1e-6)
assert abs(inter.imag) < 1e-6 * abs(inter.real)
assert abs(check[2].imag) < 1e-6 * abs(inter.real)
h0, lin, quad = kane(M_HH)
k_small = 1e-3
e_small = np.linalg.eigvalsh(h0 + k_small * lin[2] + k_small ** 2 / 2 * quad)[6]
mass_fit = k_small ** 2 / (2 * (e_small - GAP / HA))
assert abs(mass_fit / M_C - 1) < 0.01

PEAK1, PEAK2, FWHM = 0.5, 0.02, 100.0   # MV/cm, MV/cm, fs
N1, N2, EPS, RELAX = 3.4, 3.7, 12.9, 100.0   # rough indices, permittivity, fs
f1, f2 = (p * 1e8 / F0 / 2 for p in (PEAK1, PEAK2))
to_density = 1e-6 / A0 ** 3 / (T0 * 1e15)          # cm^-3 per fs
r1 = one * f2 ** 2 * to_density
r2 = two * f1 ** 4 * to_density
jdot = inter.real * f1 ** 2 * f2 * sc.e * V0 * 100 * to_density   # A/cm2/fs
i1 = 0.5 * N1 * sc.c * sc.epsilon_0 * (PEAK1 * 1e8) ** 2
i2 = 0.5 * N2 * sc.c * sc.epsilon_0 * (PEAK2 * 1e8) ** 2
pair_energy = 2 * photon * sc.e
absorb1 = r1 * 1e21 * pair_energy / i2 / 100
absorb2 = r2 * 1e21 * pair_energy / i1 ** 2 * 1e11
t = np.linspace(-400, 400, 4001)
dt = t[1] - t[0]
env = np.exp(-2 * np.log(2) * t ** 2 / FWHM ** 2)
density = dt * np.sum(r1 * env ** 2 + r2 * env ** 4)
current = jdot * dt * np.sum(env ** 3)
speed = current / (sc.e * density)
best = abs(inter.real) / (2 * np.sqrt(one * two)) * V0 * 100
print('GaAs-like example, rough inputs')
print(f'gap {GAP} eV, spin-orbit {SPLIT} eV, masses {M_C}, {M_HH} m_e')
print(f'wavelengths {WAVE:.0f}, {WAVE/2:.0f} nm; photon {photon:.4f} eV')
print(f'momentum energy from electron mass: {e_p:.2f} eV')
print(f'resonant k, heavy and light hole: {radii[0]/A0*1e-9:.3f}, {radii[1]/A0*1e-9:.3f} 1/nm')
print(f'peak fields 2|E1|, 2|E2|: {PEAK1}, {PEAK2} MV/cm')
print(f'intensities: {i1*1e-10:.1f}, {i2*1e-10:.3f} MW/cm2 (indices {N1}, {N2})')
print(f'one-photon absorption: {absorb1:.0f} 1/cm')
print(f'two-photon absorption: {absorb2:.2f} cm/GW')
print(f'one-, two-photon rates at peak: {r1:.3e}, {r2:.3e} 1/(cm3 fs)')
print(f'current injection at peak, Delta 90 deg: {jdot:.2f} A/(cm2 fs)')
print(f'balancing 775 nm peak field: {PEAK2*np.sqrt(r2/r1):.4f} MV/cm')
print(f'pulse FWHM {FWHM:.0f} fs: carrier density {density:.3e} 1/cm3')
print(f'current after pulse, 90 deg: {current*1e-3:.2f} kA/cm2')
print(f'current after pulse, 30 deg: {current*np.sin(np.pi/6)*1e-3:.2f} kA/cm2')
print(f'mean velocity per pair: {speed:.3e} cm/s')
print(f'best velocity per pair at injection, equal momentary rates: {best:.3e} cm/s')

# --- sizes of neglected effects for the same numbers
mu = 1 / (1 / M_C + 1 / M_HH)
excess = 2 * photon - GAP
rydberg = HA / 2 * mu / EPS ** 2
gam = np.sqrt(rydberg / excess)
offset = (loggamma(2 - 1j * gam) - loggamma(1 - 1j * gam)).imag
assert abs(offset + np.arctan(gam)) < 1e-12
enhance = 2 * np.pi * gam / (1 - np.exp(-2 * np.pi * gam))
light = bulk_rates(0.35, turn_pol)[2].real / inter.real
heavy = bulk_rates(0.8, turn_pol)[2].real / inter.real
response, peak = 0.0, 0.0
for value in env ** 3:
    response = response * np.exp(-dt / RELAX) + value * dt
    peak = max(peak, response)
kept = peak / (dt * np.sum(env ** 3))
plasma = np.sqrt(density * 1e6 * sc.e ** 2 / (sc.epsilon_0 * EPS * mu * sc.m_e))
bandwidth = 2 * np.log(2) / np.pi * sc.h / (FWHM * 1e-15) / sc.e
states = (2 * M_C) ** 1.5 * np.sqrt(excess * mu / M_C / HA) / (2 * np.pi ** 2)
filling = density / (states * bandwidth / HA / (A0 * 100) ** 3)
keldysh = w * np.sqrt(2 * mu * GAP / HA) / (2 * f1)
ponder = (2 * f1) ** 2 / (4 * mu * w ** 2) * HA
print('Neglected effects')
print(f'excess energy {excess*1e3:.1f} meV, exciton Rydberg {rydberg*1e3:.2f} meV')
print(f'Coulomb phase offset, size: {abs(np.degrees(offset)):.1f} deg')
print(f'Coulomb enhancement of one-photon absorption: {enhance:.2f}')
print(f'current ratio for hole mass 0.35, 0.8 m_e: {light:.3f}, {heavy:.3f}')
print(f'peak current kept at {RELAX:.0f} fs relaxation: {kept:.3f}')
print(f'quarter plasma period (permittivity {EPS}): {np.pi/2/plasma*1e15:.0f} fs')
print(f'filling of resonant electron states, order of magnitude only: {filling:.4f}')
print(f'Keldysh parameter {keldysh:.1f}, ponderomotive energy {ponder*1e3:.2f} meV')
print(f'pulse bandwidth: {bandwidth*1e3:.1f} meV')
print('all tests passed')
```

Printed output:

```
1D models: rate coefficients per |E1|^2|E2|, atomic units
crystal: gap 0.1614, omega 0.1098 hartree
  current sin: simulated 523.25, rule 522.42
  current cos: simulated 0.00, rule 0.00
  number cos: simulated 97.76, rule 97.31
polar: gap 0.1600, omega 0.1088 hartree
  current sin: simulated 712.64, rule 711.45
  current cos: simulated 0.00, rule -0.00
  number cos: simulated -246.81, rule -245.85
magnetic: gap 0.1600, omega 0.1088 hartree
  current sin: simulated 669.80, rule 668.14
  current cos: simulated 251.27, rule 251.70
  number cos: simulated -0.00, rule 0.00
GaAs-like example, rough inputs
gap 1.42 eV, spin-orbit 0.34 eV, masses 0.067, 0.5 m_e
wavelengths 1550, 775 nm; photon 0.7999 eV
momentum energy from electron mass: 21.13 eV
resonant k, heavy and light hole: 0.553, 0.441 1/nm
peak fields 2|E1|, 2|E2|: 0.5, 0.02 MV/cm
intensities: 1128.1, 1.964 MW/cm2 (indices 3.4, 3.7)
one-photon absorption: 9138 1/cm
two-photon absorption: 11.49 cm/GW
one-, two-photon rates at peak: 7.003e+13, 5.705e+13 1/(cm3 fs)
current injection at peak, Delta 90 deg: 1003.62 A/(cm2 fs)
balancing 775 nm peak field: 0.0181 MV/cm
pulse FWHM 100 fs: carrier density 1.175e+16 1/cm3
current after pulse, 90 deg: 87.23 kA/cm2
current after pulse, 30 deg: 43.61 kA/cm2
mean velocity per pair: 4.634e+07 cm/s
best velocity per pair at injection, equal momentary rates: 4.955e+07 cm/s
Neglected effects
excess energy 179.8 meV, exciton Rydberg 4.83 meV
Coulomb phase offset, size: 9.3 deg
Coulomb enhancement of one-photon absorption: 1.60
current ratio for hole mass 0.35, 0.8 m_e: 0.980, 1.018
peak current kept at 100 fs relaxation: 0.563
quarter plasma period (permittivity 12.9): 224 fs
filling of resonant electron states, order of magnitude only: 0.0137
Keldysh parameter 23.7, ponderomotive energy 1.26 meV
pulse bandwidth: 18.2 meV
all tests passed
```
